**Kick-out and dissociative diffusion give the same erfc when sinks are dense**

The program integrates reaction-diffusion equations for interstitial metal \(A_i\), substitutional metal \(A_s\) and a point defect (self-interstitial \(I\) or vacancy \(V\)), with finite reaction rates and dislocation sinks. It asserts that both mechanisms follow an erfc with \(D_{\rm eff}=D_iC_i^{eq}/(C_i^{eq}+C_s^{eq})\) when the sinks are dense, where \(D_i\) is the diffusivity of \(A_i\) and "eq" marks equilibrium concentrations. A kick-out run with large interstitial storage tests the denominator of this formula. Further assertions cover the dislocation sink strength, the residual defect supersaturation, the concentration-dependent kick-out diffusivity without internal sinks, and the vacancy-limited dissociative profile. For rough gold-in-silicon values and \(10^8\) dislocations per cm², the two computed profiles differ by at most 0.0035 of \(C_s^{eq}\) after one hour. Without dislocations, the kick-out profile departs from that erfc by up to 0.55 of \(C_s^{eq}\), and the best constant diffusivity misses it by 0.48 decades rms. With artificially fast self-interstitials, kick-out gives an erfc within 0.009 of \(C_s^{eq}\) even without internal sinks.

## Numerical verification

```python
"""
Result under test: a metal that diffuses by KICK-OUT (A_i = A_s + I), with
self-interstitials I held at equilibrium by dense sinks, has the same erfc
profile and the same constant diffusivity
    D_eff = D_i C_i_eq / (C_i_eq + C_s_eq)
as a metal that diffuses by the DISSOCIATIVE mechanism (A_i + V = A_s) with
vacancies V at equilibrium. An erfc profile therefore proves neither.

Symbols: A_i mobile interstitial metal, A_s immobile substitutional metal,
D diffusivity (cm2/s), C_eq equilibrium concentration (cm^-3), rho dislocation
density (cm^-2). Profiles u, c, d are the concentrations of A_i, A_s and of the
point defect (I or V), each divided by its equilibrium value.
The full reaction-diffusion equations are integrated with finite reaction
rates and compared with the derived formulas. Lengths are in cm inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

# Round inputs, rough regime of gold in silicon near 1000 C
T = 1273.0
C_s_eq = 1e16
METAL = (1e-5, 1e13)            # D_i, C_i_eq
SELF_INT = (3e-6, 1e12)         # D_I, C_I_eq
VACANCY = (1e-7, 1e13)          # D_V, C_V_eq
rho_dense = 1e8
capture_radius = 0.5e-7         # for reactions and for dislocation cores
half_wafer = 350e-4
t_end = 3600.0
lattice = 0.543e-7
gap_hot = 0.75                  # rough silicon gap at T, eV

# Grid refined towards the surface; the last node is the wafer mid-plane
N = 160
grid = half_wafer * np.expm1(4 * np.linspace(0, 1, N + 1)) / np.expm1(4)
h = np.diff(grid)
x = grid[1:]
cell = np.append((h[:-1] + h[1:]) / 2, h[-1] / 2)


def sink_strength(rho):
    """Mean-field sink strength k^2 (cm^-2) of parallel dislocations."""
    if rho == 0:
        return 0.0
    R = 1 / np.sqrt(np.pi * rho)
    return 2 * np.pi * rho / (np.log(R / capture_radius) - 0.75)


def laplacian(f):
    """Second derivative; f = 1 at the surface, no flux at mid-plane."""
    grad = np.diff(np.concatenate(([1.0], f))) / h
    return (np.append(grad[1:], 0.0) - grad) / cell


def simulate(mechanism, rho, metal, defect):
    """Integrate A_i, A_s and defect equations; return u, c, d at t_end."""
    D_i, C_i = metal
    D_d, C_d = defect
    k2 = sink_strength(rho)
    kick = mechanism == "kick-out"
    if kick:
        K = 4 * np.pi * capture_radius * D_d * C_s_eq * C_d
    else:
        K = 4 * np.pi * capture_radius * (D_i + D_d) * C_i * C_d
    sign = 1 if kick else -1

    def rhs(t, y):
        u, c, d = y[0::3], y[1::3], y[2::3]
        rate = K * (u - c * d) if kick else K * (u * d - c)
        out = np.empty_like(y)
        out[0::3] = D_i * laplacian(u) - rate / C_i
        out[1::3] = rate / C_s_eq
        out[2::3] = (D_d * laplacian(d) - k2 * D_d * (d - 1)
                     + sign * rate / C_d)
        return out

    y0 = np.zeros(3 * N)
    y0[2::3] = 1.0
    sol = solve_ivp(rhs, (0, t_end), y0, method="LSODA", t_eval=[t_end],
                    rtol=1e-6, atol=1e-9, lband=3, uband=3)
    assert sol.success
    y = sol.y[:, -1]
    return y[0::3], y[1::3], y[2::3]


def reduced_kickout(beta, D_star):
    """Single equation with the derived D(c) for a wafer without sinks."""
    def rhs(t, c):
        full = np.concatenate(([1.0], c))
        mid = (full[1:] + full[:-1]) / 2
        D = D_star * (1 + beta) / (1 + beta * mid) ** 2
        flux = D * np.diff(full) / h
        return (np.append(flux[1:], 0.0) - flux) / cell
    sol = solve_ivp(rhs, (0, t_end), np.zeros(N), method="LSODA",
                    t_eval=[t_end], rtol=1e-6, atol=1e-9, lband=1, uband=1)
    assert sol.success
    return sol.y[:, -1]


def erfc_profile(D):
    return erfc(x / (2 * np.sqrt(D * t_end)))


def fit_constant_D(c):
    """Best constant D for a wafer fed from both faces, and log10 rms misfit."""
    depth = np.linspace(10e-4, 250e-4, 49)
    data = np.log10(np.interp(depth, x, c))

    def misfit(logD):
        length = 2 * np.sqrt(10 ** logD * t_end)
        model = sum((-1) ** n * (erfc((2 * n * half_wafer + depth) / length)
                    + erfc((2 * (n + 1) * half_wafer - depth) / length))
                    for n in range(20))
        return np.sqrt(np.mean((np.log10(model) - data) ** 2))
    best = minimize_scalar(misfit, bounds=(-9, -6), method="bounded")
    return 10 ** best.x, best.fun


# Sink strength against direct integration of the cylindrical cell problem
R_cell = 1 / np.sqrt(np.pi * rho_dense)
r = np.geomspace(capture_radius, R_cell, 4000)
excess = cumulative_trapezoid((R_cell**2 - r**2) / (2 * r), r, initial=0)
mean_excess = trapezoid(excess * 2 * r, r) / R_cell**2
k2 = sink_strength(rho_dense)
assert abs(mean_excess * k2 - 1) < 2e-3

# Dense sinks: both mechanisms against the same erfc
D_eff = METAL[0] * METAL[1] / (METAL[1] + C_s_eq)
target = erfc_profile(D_eff)
u_ko, c_ko, v_ko = simulate("kick-out", rho_dense, METAL, SELF_INT)
u_di, c_di, w_di = simulate("dissociative", rho_dense, METAL, VACANCY)
dev_ko = np.max(abs(c_ko - target))
dev_di = np.max(abs(c_di - target))
between = np.max(abs(c_ko - c_di))
assert dev_ko < 0.015 and dev_di < 0.015 and between < 0.015

# Residual defect supersaturation or undersaturation
peak = 1 / np.sqrt(2 * np.pi * np.e)
ts_I = C_s_eq / (k2 * SELF_INT[0] * SELF_INT[1])
ts_V = C_s_eq / (k2 * VACANCY[0] * VACANCY[1])
super_I, under_V = np.max(v_ko - 1), np.max(1 - w_di)
assert abs(super_I / (peak * ts_I / t_end) - 1) < 0.08
assert abs(under_V / (peak * ts_V / t_end) - 1) < 0.08

# Large interstitial storage makes the denominator of D_eff visible
stored = (2e-8, 5e15)
D_stored = stored[0] * stored[1] / (stored[1] + C_s_eq)
c_stored = simulate("kick-out", rho_dense, stored, SELF_INT)[1]
assert np.max(abs(c_stored - erfc_profile(D_stored))) < 0.015

# No internal sinks
c_ko_free = simulate("kick-out", 0, METAL, SELF_INT)[1]
c_di_free = simulate("dissociative", 0, METAL, VACANCY)[1]
beta = METAL[0] * METAL[1] / (SELF_INT[0] * SELF_INT[1])
D_star = METAL[0] * METAL[1] / C_s_eq
c_reduced = reduced_kickout(beta, D_star)
# same transport products, 100 times less storage in the mobile species
c_lean = simulate("kick-out", 0, (METAL[0] * 100, METAL[1] / 100),
                  (SELF_INT[0] * 100, SELF_INT[1] / 100))[1]
assert np.max(abs(c_lean - c_reduced)) < 0.01
assert abs(c_lean[-1] / c_reduced[-1] - 1) < 0.03

D_vac = VACANCY[0] * VACANCY[1] / (VACANCY[1] + C_s_eq)
background = VACANCY[1] / (VACANCY[1] + C_s_eq)
vac_formula = background + (1 - background) * erfc_profile(D_vac)
dev_vac = np.max(abs(c_di_free - vac_formula))
assert dev_vac < 0.02

# Kick-out with very effective self-interstitial transport: erfc, no sinks
fast_I = (2e-3, 1e12)
beta_fast = METAL[0] * METAL[1] / (fast_I[0] * fast_I[1])
c_fast = simulate("kick-out", 0, METAL, fast_I)[1]
dev_fast = np.max(abs(c_fast - target))
assert dev_fast < 0.03

# Could a constant diffusivity be fitted to the profile?
D_fit_ko, miss_ko = fit_constant_D(c_ko)
D_fit_di, miss_di = fit_constant_D(c_di)
D_fit_free, miss_free = fit_constant_D(c_ko_free)
assert abs(D_fit_ko / D_eff - 1) < 0.06 and abs(D_fit_di / D_eff - 1) < 0.06
assert miss_ko < 0.03 and miss_di < 0.03 and miss_free > 0.15

# Approach to the erfc as the dislocation density rises
densities = [0, 1e6, 1e7, rho_dense]
deviations = [np.max(abs(c_ko_free - target))]
for rho in densities[1:3]:
    c_rho = simulate("kick-out", rho, METAL, SELF_INT)[1]
    deviations.append(np.max(abs(c_rho - target)))
deviations.append(dev_ko)
assert all(a > b for a, b in zip(deviations, deviations[1:]))
rho_1pc = brentq(lambda q: peak * C_s_eq / (sink_strength(q) * SELF_INT[0]
                 * SELF_INT[1] * t_end) - 0.01, 1e5, 1e10)

# Sizes of neglected effects
burgers = lattice / np.sqrt(2)
core_fraction = rho_dense / burgers / C_s_eq
climb = C_s_eq * lattice**3 / 8 / (rho_dense * burgers)
lag_ko = 1 / (4 * np.pi * capture_radius * SELF_INT[0] * SELF_INT[1])
lag_di = C_s_eq / (4 * np.pi * capture_radius * (METAL[0] + VACANCY[0])
                   * METAL[1] * VACANCY[1])
kT = const.k * T
states = 2 * (2 * np.pi * const.m_e * kT / const.h**2) ** 1.5 * 1e-6
n_i = states * np.exp(-gap_hot * const.e / (2 * kT))
vac_share = VACANCY[0] * VACANCY[1] / (SELF_INT[0] * SELF_INT[1])

print(f"Temperature {T:.0f} K, anneal {t_end:.0f} s, "
      f"wafer {2 * half_wafer * 1e4:.0f} um")
print(f"C_s_eq = {C_s_eq:.1e} cm^-3")
for name, (D, C) in (("A_i", METAL), ("I", SELF_INT), ("V", VACANCY)):
    print(f"{name}: D = {D:.1e} cm2/s, C_eq = {C:.1e} cm^-3, "
          f"D*C_eq = {D * C:.1e} cm^-1 s^-1")
print(f"Capture radius = {capture_radius * 1e7:.2f} nm")
print(f"Dislocation density = {rho_dense:.1e} cm^-2")
print(f"Cell radius R = {R_cell * 1e7:.0f} nm")
print(f"Sink strength k^2 = {k2:.3e} cm^-2, 1/k = {1e4 / np.sqrt(k2):.2f} um")
print(f"Cell integration / formula for 1/k^2 = {mean_excess * k2:.5f}")
print(f"D_eff, both mechanisms = {D_eff:.3e} cm2/s")
print(f"2 sqrt(D_eff t) = {2e4 * np.sqrt(D_eff * t_end):.1f} um")
print(f"Sink time t_s: I {ts_I:.1f} s, V {ts_V:.1f} s")
print(f"Peak factor 1/sqrt(2 pi e) = {peak:.4f}")
print(f"Peak I supersaturation: formula {100 * peak * ts_I / t_end:.3f} %, "
      f"simulated {100 * super_I:.3f} %")
print(f"Peak V undersaturation: formula {100 * peak * ts_V / t_end:.3f} %, "
      f"simulated {100 * under_V:.3f} %")
print(f"Max deviation from erfc (of C_s_eq): kick-out {dev_ko:.4f}, "
      f"dissociative {dev_di:.4f}")
print(f"Max difference of the two mechanisms = {between:.4f} of C_s_eq")
print(f"Fitted D: kick-out {D_fit_ko:.3e}, dissociative {D_fit_di:.3e} cm2/s")
print(f"Fit misfit, log10 rms: kick-out {miss_ko:.4f}, "
      f"dissociative {miss_di:.4f}")
print(f"Best constant D, sink-free kick-out = {D_fit_free:.2e} cm2/s, "
      f"misfit {miss_free:.3f} decades")
print("C_s/C_s_eq: depth um | erfc | KO sinks | DI sinks | KO free | DI free")
for depth_um in (10, 30, 60, 120, 200, 350):
    values = [np.interp(depth_um * 1e-4, grid, np.append(1.0, p))
              for p in (target, c_ko, c_di, c_ko_free, c_di_free)]
    print(f"  {depth_um:4d} | " + " | ".join(f"{q:.5f}" for q in values))
for rho, dev in zip(densities, deviations):
    print(f"Kick-out, rho = {rho:.0e} cm^-2: max deviation from erfc {dev:.4f}")
print(f"Density for 1 % peak I supersaturation = {rho_1pc:.2e} cm^-2")
print(f"beta = {beta:.1f}; sink-free D(c=1) = {D_star / (1 + beta):.2e}, "
      f"D(c=0.1) = {D_star * (1 + beta) / (1 + 0.1 * beta)**2:.2e} cm2/s")
print(f"Mid-plane c, sink-free kick-out: full {c_ko_free[-1]:.4f}, "
      f"low storage {c_lean[-1]:.4f}, D(c) equation {c_reduced[-1]:.4f}")
print(f"Sink-free dissociative: D = {D_vac:.3e} cm2/s, background c = "
      f"{background:.5f}, max deviation {dev_vac:.4f}")
print(f"Sink-free kick-out with beta = {beta_fast:.3f}: "
      f"max deviation from erfc {dev_fast:.4f}")
print(f"Storage test: C_i_eq = {stored[1]:.1e} cm^-3, "
      f"D_eff = {D_stored:.3e} cm2/s")
print(f"Neglected: core sites / C_s_eq = {core_fraction:.3f}; if traps act "
      f"linearly, depth x {1 / np.sqrt(1 + core_fraction):.3f}")
print(f"Neglected: dislocation climb = {climb * 1e7:.2f} nm")
print(f"Reaction lag (included): kick-out {lag_ko:.2f} s, "
      f"dissociative {lag_di:.1f} s")
print(f"Neglected: C_s_eq / n_i = {C_s_eq / n_i:.1e} (n_i = {n_i:.1e} cm^-3)")
print(f"Neglected, sink-free kick-out: D_V C_V_eq / D_I C_I_eq = "
      f"{vac_share:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 1273 K, anneal 3600 s, wafer 700 um
C_s_eq = 1.0e+16 cm^-3
A_i: D = 1.0e-05 cm2/s, C_eq = 1.0e+13 cm^-3, D*C_eq = 1.0e+08 cm^-1 s^-1
I: D = 3.0e-06 cm2/s, C_eq = 1.0e+12 cm^-3, D*C_eq = 3.0e+06 cm^-1 s^-1
V: D = 1.0e-07 cm2/s, C_eq = 1.0e+13 cm^-3, D*C_eq = 1.0e+06 cm^-1 s^-1
Capture radius = 0.50 nm
Dislocation density = 1.0e+08 cm^-2
Cell radius R = 564 nm
Sink strength k^2 = 1.001e+08 cm^-2, 1/k = 1.00 um
Cell integration / formula for 1/k^2 = 1.00000
D_eff, both mechanisms = 9.990e-09 cm2/s
2 sqrt(D_eff t) = 119.9 um
Sink time t_s: I 33.3 s, V 99.9 s
Peak factor 1/sqrt(2 pi e) = 0.2420
Peak I supersaturation: formula 0.224 %, simulated 0.224 %
Peak V undersaturation: formula 0.672 %, simulated 0.670 %
Max deviation from erfc (of C_s_eq): kick-out 0.0012, dissociative 0.0047
Max difference of the two mechanisms = 0.0035 of C_s_eq
Fitted D: kick-out 1.002e-08, dissociative 1.014e-08 cm2/s
Fit misfit, log10 rms: kick-out 0.0014, dissociative 0.0070
Best constant D, sink-free kick-out = 1.20e-08 cm2/s, misfit 0.484 decades
C_s/C_s_eq: depth um | erfc | KO sinks | DI sinks | KO free | DI free
    10 | 0.90614 | 0.90565 | 0.90432 | 0.41734 | 0.23779
    30 | 0.72354 | 0.72245 | 0.71936 | 0.19512 | 0.00151
    60 | 0.47929 | 0.47821 | 0.47491 | 0.10931 | 0.00101
   120 | 0.15716 | 0.15717 | 0.15687 | 0.05829 | 0.00101
   200 | 0.01839 | 0.01855 | 0.01918 | 0.03680 | 0.00101
   350 | 0.00004 | 0.00008 | 0.00010 | 0.02719 | 0.00073
Kick-out, rho = 0e+00 cm^-2: max deviation from erfc 0.5485
Kick-out, rho = 1e+06 cm^-2: max deviation from erfc 0.1431
Kick-out, rho = 1e+07 cm^-2: max deviation from erfc 0.0141
Kick-out, rho = 1e+08 cm^-2: max deviation from erfc 0.0012
Density for 1 % peak I supersaturation = 2.49e+07 cm^-2
beta = 33.3; sink-free D(c=1) = 2.91e-10, D(c=0.1) = 1.83e-08 cm2/s
Mid-plane c, sink-free kick-out: full 0.0272, low storage 0.0276, D(c) equation 0.0276
Sink-free dissociative: D = 9.990e-11 cm2/s, background c = 0.00100, max deviation 0.0029
Sink-free kick-out with beta = 0.050: max deviation from erfc 0.0086
Storage test: C_i_eq = 5.0e+15 cm^-3, D_eff = 6.667e-09 cm2/s
Neglected: core sites / C_s_eq = 0.260; if traps act linearly, depth x 0.891
Neglected: dislocation climb = 0.52 nm
Reaction lag (included): kick-out 0.53 s, dissociative 15.8 s
Neglected: C_s_eq / n_i = 1.4e-03 (n_i = 7.2e+18 cm^-3)
Neglected, sink-free kick-out: D_V C_V_eq / D_I C_I_eq = 0.33
ALL CHECKS PASSED
```
